**Symmetries and zero-argument reductions of the 12j symbols**

The program treats the 12j symbols of the first kind (Möbius ladder) and second kind (cube), whose arguments $j_i,k_i,l_i$ label the twelve edges and whose triads are the eight vertices. A search over all $8!$ vertex permutations finds 16 automorphisms for the ladder and 48 for the cube. The program asserts that each of them leaves the symbol unchanged, sign included, on randomly drawn spins, with the symbol computed by summing the product of eight 3jm symbols over the magnetic numbers. It also asserts that the single-sum 6j expansions agree with this definition on random spins. To support the completeness of the count, it asserts that the eight triads are the only three-edge cuts and that the symbol is nonzero for spin 1/2 on each of the 32 elements of the cycle space. With one argument zero, on each of the twelve edges in turn, the symbol is compared with a 9j symbol (ladder rung) or a product of two 6j symbols (ladder rim, cube). The printed deviations are at most about $4\times10^{-17}$. The output also shows that a prefactor $(-1)^R$ for the cube, with $R$ the sum of all arguments, would leave 16 sign-free permutations, and it lists the worked examples.

## Numerical verification

```python
# Result under test: the 12j symbol of the first kind (Moebius ladder) has 16
# argument permutations and that of the second kind (cube) has 48, all without
# sign in the phase convention used here; with one zero argument the symbols
# reduce to a 9j symbol or to a product of two 6j symbols.
# Arguments are stored as DOUBLED spins in the order j1..j4, k1..k4, l1..l4.
# Each graph vertex is a triad of arguments; each argument is a graph edge.
import itertools
from functools import lru_cache
from math import factorial, sqrt
import random
import numpy as np
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j

random.seed(7)
NAMES = ["j1", "j2", "j3", "j4", "k1", "k2", "k3", "k4", "l1", "l2", "l3", "l4"]
TRIADS = {
    "ladder": [(0, 1, 8), (1, 2, 9), (2, 3, 10), (3, 4, 11),
               (4, 5, 8), (5, 6, 9), (6, 7, 10), (7, 0, 11)],
    # cube columns are ordered by the three edge directions
    "cube": [(0, 1, 8), (2, 1, 9), (2, 3, 10), (0, 3, 11),
             (4, 5, 8), (6, 5, 9), (6, 7, 10), (4, 7, 11)]}


def sign(doubled_exponent):
    assert doubled_exponent % 2 == 0
    return -1 if (doubled_exponent // 2) % 2 else 1


def admissible(a, b, c):
    return (a + b + c) % 2 == 0 and abs(a - b) <= c <= a + b


def delta(a, b, c):
    f = factorial
    return (f((a + b - c) // 2) * f((a - b + c) // 2) * f((b + c - a) // 2)
            / f((a + b + c) // 2 + 1))


@lru_cache(maxsize=None)
def threej(a, b, c):
    """Array of all 3jm symbols; index 0 on each axis is m = -j."""
    out = np.zeros((a + 1, b + 1, c + 1))
    f = factorial
    for m1 in range(-a, a + 1, 2):
        for m2 in range(-b, b + 1, 2):
            m3 = -m1 - m2
            if abs(m3) > c:
                continue
            total = 0.0
            for t in range((a + b - c) // 2 + 1):
                d = [t, (c - b + m1) // 2 + t, (c - a - m2) // 2 + t,
                     (a + b - c) // 2 - t, (a - m1) // 2 - t, (b + m2) // 2 - t]
                if min(d) >= 0:
                    total += (-1) ** t / np.prod([float(f(n)) for n in d])
            norm = delta(a, b, c)
            for j, m in ((a, m1), (b, m2), (c, m3)):
                norm *= f((j + m) // 2) * f((j - m) // 2)
            out[(m1 + a) // 2, (m2 + b) // 2, (m3 + c) // 2] = (
                sign(a - b - m3) * sqrt(norm) * total)
    return out


@lru_cache(maxsize=None)
def sixj(a, b, c, d, e, g):
    tri = [(a, b, c), (a, e, g), (d, b, g), (d, e, c)]
    if not all(admissible(*t) for t in tri):
        return 0.0
    f = factorial
    low = [sum(t) // 2 for t in tri]
    high = [(a + b + d + e) // 2, (b + c + e + g) // 2, (a + c + d + g) // 2]
    total = 0.0
    for t in range(max(low), min(high) + 1):
        den = 1
        for n in low:
            den *= f(t - n)
        for n in high:
            den *= f(n - t)
        total += (-1) ** t * f(t + 1) / den
    return total * sqrt(np.prod([delta(*t) for t in tri]))


# Explicit pairwise contraction orders keep every intermediate array small.
NINEJ_PATH = ["einsum_path", (0, 3), (0, 4), (1, 3), (0, 2), (0, 1)]
# first the two vertices of each rung, then the four rungs together
RUNG_PATH = ["einsum_path", (0, 4), (0, 3), (0, 2), (0, 1), (0, 1), (0, 1), (0, 1)]


def ninej(a, b, c, d, e, f, g, h, i):
    """9j symbol by definition: product of six 3jm symbols summed over all m."""
    return float(np.einsum("abc,def,ghi,adg,beh,cfi->", threej(a, b, c),
                           threej(d, e, f), threej(g, h, i), threej(a, d, g),
                           threej(b, e, h), threej(c, f, i),
                           optimize=NINEJ_PATH))


SUBS = {graph: ",".join("".join("abcdefghijkl"[e] for e in t)
                        for t in triads) + "->"
        for graph, triads in TRIADS.items()}


def contract(graph, v):
    """12j symbol by definition: product of eight 3jm symbols summed over all m."""
    tensors = [threej(*(v[e] for e in t)) for t in TRIADS[graph]]
    if graph == "ladder":
        # the second ends of edges k1 and j1 carry -m and (-1)^(j-m)
        for vertex, edge in ((3, 4), (7, 0)):
            phase = np.array([(-1.0) ** (v[edge] - n) for n in range(v[edge] + 1)])
            tensors[vertex] = np.flip(tensors[vertex], 1) * phase[None, :, None]
    return float(np.einsum(SUBS[graph], *tensors, optimize=RUNG_PATH))


def sixj_terms(graph, v):
    """Terms of the 6j expansion, keyed by the doubled summation spin x."""
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    terms = {}
    for x in range(abs(j1 - k1), j1 + k1 + 1, 2):
        prod = ((x + 1) * sixj(j1, k1, x, k2, j2, l1) * sixj(j2, k2, x, k3, j3, l2)
                * sixj(j3, k3, x, k4, j4, l3))
        if graph == "ladder":
            prod *= sign(sum(v) - x) * sixj(j4, k4, x, j1, k1, l4)
        else:
            prod *= sign(l1 - l2 + l3 - l4) * sixj(j4, k4, x, k1, j1, l4)
        if prod != 0.0:
            terms[x] = prod
    return terms


def sixj_sum(graph, v):
    return sum(sixj_terms(graph, v).values())


def ladder_rung_zero(v):
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    nine = (k4, j2, l1, k3, l2, k2, l3, j3, j4)
    return sign(sum(nine)) * ninej(*nine) / sqrt((j4 + 1) * (k4 + 1))


def edge_j1_zero(graph, v):
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    pair = sixj(j2, k2, k1, k3, j3, l2) * sixj(j3, k3, k1, k4, j4, l3)
    if graph == "ladder":
        s = sign(j2 + j3 + l2 + k3 + k4 + l3 + 2 * k1)
        return s * pair / sqrt((j2 + 1) * (k4 + 1))
    s = sign(k2 + k3 + l2 + k3 + k4 + l3)
    return s * pair / sqrt((j2 + 1) * (j4 + 1))


def allowed(graph, v):
    return all(admissible(*(v[e] for e in t)) for t in TRIADS[graph])


PARITIES = {g: [p for p in itertools.product((0, 1), repeat=12)
                if all(sum(p[e] for e in t) % 2 == 0 for t in TRIADS[g])]
            for g in TRIADS}


def draw(graph, zero=None):
    """Random admissible arguments with a nonzero symbol."""
    while True:
        p = random.choice(PARITIES[graph])
        if zero is not None and p[zero]:
            continue
        v = [q + 2 * random.randint(0, 2) for q in p]
        if zero is not None:
            v[zero] = 0
            for t in TRIADS[graph]:
                if zero in t:
                    a, b = [e for e in t if e != zero]
                    v[b] = v[a]
        if allowed(graph, v) and abs(contract(graph, v)) > 1e-6:
            return tuple(v)


# Conventions of the 3jm and 6j routines against an independent library
for a, b, c in ((3, 2, 3), (4, 3, 1)):
    table = threej(a, b, c)
    for p, q, r in itertools.product(range(a + 1), range(b + 1), range(c + 1)):
        if 2 * (p + q + r) == a + b + c:
            args = [Rational(n, 2) for n in
                    (a, b, c, 2 * p - a, 2 * q - b, 2 * r - c)]
            assert abs(table[p, q, r] - float(wigner_3j(*args))) < 1e-12
for s in ((3, 2, 3, 3, 4, 3), (4, 3, 3, 1, 2, 4), (2, 2, 2, 2, 2, 2)):
    assert abs(sixj(*s) - float(wigner_6j(*[Rational(n, 2) for n in s]))) < 1e-12

print("All quantities are dimensionless; spins are in units of hbar")
vertex_perms = np.array(list(itertools.permutations(range(8))))
GROUP = {}
for graph, expected in (("ladder", 16), ("cube", 48)):
    triads = TRIADS[graph]
    ends = [tuple(n for n in range(8) if e in triads[n]) for e in range(12)]
    adj = np.zeros((8, 8), dtype=int)
    for a, b in ends:
        adj[a, b] = adj[b, a] = 1
    assert adj.sum() == 24
    keep = np.ones(len(vertex_perms), dtype=bool)
    for a, b in ends:
        keep &= adj[vertex_perms[:, a], vertex_perms[:, b]] == 1
    index = {frozenset(pair): e for e, pair in enumerate(ends)}
    group = {tuple(index[frozenset((int(p[a]), int(p[b])))] for a, b in ends)
             for p in vertex_perms[keep]}
    GROUP[graph] = sorted(group)
    assert len(group) == int(keep.sum()) == expected
    orbits = {frozenset(g[e] for g in group) for e in range(12)}
    orbit_sizes = sorted(len(o) for o in orbits)
    assert orbit_sizes == ([4, 8] if graph == "ladder" else [12])

    # number of 4-cycles through each edge
    squares = [sum(adj[a, c] * adj[c, d] * adj[d, b] for c in range(8)
                   for d in range(8) if c != b and d != a) for a, b in ends]
    if graph == "ladder":
        assert squares == [1] * 8 + [2] * 4

    # distinct cuts with three edges, and symbols with spin 1/2 on cycles
    cuts = set()
    for mask in range(1, 255):
        cut = frozenset(e for e, (a, b) in enumerate(ends)
                        if (mask >> a & 1) != (mask >> b & 1))
        if len(cut) == 3:
            cuts.add(cut)
    assert cuts == {frozenset(t) for t in triads}
    smallest = min(abs(contract(graph, p)) for p in PARITIES[graph])
    assert len(PARITIES[graph]) == 32 and abs(smallest - 0.125) < 1e-12

    # definition against 6j expansion, then every automorphism
    dev_sum = dev_sym = 0.0
    for _ in range(40):
        v = draw(graph)
        dev_sum = max(dev_sum, abs(contract(graph, v) - sixj_sum(graph, v)))
    for _ in range(8):
        v = draw(graph)
        ref = contract(graph, v)
        for g in GROUP[graph]:
            w = tuple(v[e] for e in g)
            dev_sym = max(dev_sym, abs(contract(graph, w) - ref))
    assert dev_sum < 1e-11 and dev_sym < 1e-11

    # one zero argument on each of the twelve edges in turn
    dev_zero = 0.0
    for edge in range(12):
        for _ in range(6):
            v = draw(graph, zero=edge)
            rung = graph == "ladder" and edge >= 8
            target = 11 if rung else 0
            g = next(h for h in GROUP[graph] if h[target] == edge)
            w = tuple(v[e] for e in g)
            reduced = ladder_rung_zero(w) if rung else edge_j1_zero(graph, w)
            dev_zero = max(dev_zero, abs(contract(graph, v) - reduced))
    assert dev_zero < 1e-11
    print(f"{graph}: automorphisms = {len(group)}, edge orbits = {orbit_sizes}")
    print(f"{graph}: 4-cycles through each edge = {[int(s) for s in squares]}")
    print(f"{graph}: 3-edge cuts = {len(cuts)}, cycle-space elements = "
          f"{len(PARITIES[graph])}, smallest |symbol| on them = {smallest:.4f}")
    print(f"{graph}: max deviation, 6j sum {dev_sum:.0e}, "
          f"symmetry {dev_sym:.0e}, zero argument {dev_zero:.0e}")


def with_total_phase(u):
    """Cube symbol with its prefactor replaced by (-1)^R."""
    return (sign(sum(u)) * sign(u[8] - u[9] + u[10] - u[11])
            * sixj_sum("cube", u))


# The prefactor (-1)^R for the cube: which permutations stay free of a sign?
free = set(GROUP["cube"])
for _ in range(40):
    v = draw("cube")
    ref = with_total_phase(v)
    for g in GROUP["cube"]:
        val = with_total_phase(tuple(v[e] for e in g))
        assert abs(abs(val) - abs(ref)) < 1e-11
        if abs(val - ref) > 1e-9:
            free.discard(g)
assert len(free) == 16
print(f"cube with prefactor (-1)^R: sign-free permutations = {len(free)}")


def show(v):
    return " ".join(f"{n}={Rational(x, 2)}" for n, x in zip(NAMES, v))


example = (2, 3, 4, 3, 4, 3, 2, 5, 3, 1, 5, 3)
print("Example:", show(example))
for graph in TRIADS:
    assert allowed(graph, example)
    for x, term in sixj_terms(graph, example).items():
        print(f"  {graph}: term x={Rational(x, 2)}: {term:.10f}")
    direct, summed = contract(graph, example), sixj_sum(graph, example)
    assert abs(direct - summed) < 1e-12
    print(f"  {graph}: 6j sum = {summed:.10f}, 3jm contraction = {direct:.10f}")

v = (2, 3, 4, 3, 3, 2, 3, 2, 3, 3, 1, 0)
assert allowed("ladder", v)
print("Ladder, rung l4 = 0:", show(v))
nine = (v[7], v[1], v[8], v[6], v[9], v[5], v[10], v[2], v[3])
print("  9j arguments by rows:", " ".join(str(Rational(n, 2)) for n in nine))
print(f"  9j = {ninej(*nine):.10f}, phase = {sign(sum(nine))}, "
      f"root = {sqrt((v[3] + 1) * (v[7] + 1)):.10f}")
print(f"  reduced = {ladder_rung_zero(v):.10f}, "
      f"3jm contraction = {contract('ladder', v):.10f}")
assert abs(ladder_rung_zero(v) - contract("ladder", v)) < 1e-12

for graph, l4 in (("ladder", 1), ("cube", 2)):
    v = (0, 3, 4, 2, 3, 2, 3, 1, 3, 3, 4, l4)
    assert allowed(graph, v)
    print(f"{graph}, j1 = 0:", show(v))
    first = sixj(v[1], v[5], v[4], v[6], v[2], v[9])
    second = sixj(v[2], v[6], v[4], v[7], v[3], v[10])
    print(f"  6j factors A = {first:.10f}, B = {second:.10f}")
    print(f"  reduced = {edge_j1_zero(graph, v):.10f}, "
          f"3jm contraction = {contract(graph, v):.10f}")
    assert abs(edge_j1_zero(graph, v) - contract(graph, v)) < 1e-12

print("all tests passed")
```

Output:

```
All quantities are dimensionless; spins are in units of hbar
ladder: automorphisms = 16, edge orbits = [4, 8]
ladder: 4-cycles through each edge = [1, 1, 1, 1, 1, 1, 1, 1, 2, 2, 2, 2]
ladder: 3-edge cuts = 8, cycle-space elements = 32, smallest |symbol| on them = 0.1250
ladder: max deviation, 6j sum 1e-17, symmetry 9e-19, zero argument 4e-17
cube: automorphisms = 48, edge orbits = [12]
cube: 4-cycles through each edge = [2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2]
cube: 3-edge cuts = 8, cycle-space elements = 32, smallest |symbol| on them = 0.1250
cube: max deviation, 6j sum 7e-18, symmetry 2e-18, zero argument 7e-18
cube with prefactor (-1)^R: sign-free permutations = 16
Example: j1=1 j2=3/2 j3=2 j4=3/2 k1=2 k2=3/2 k3=1 k4=5/2 l1=3/2 l2=1/2 l3=5/2 l4=3/2
  ladder: term x=1: 0.0001825742
  ladder: term x=2: -0.0016735967
  ladder: term x=3: 0.0019474580
  ladder: 6j sum = 0.0004564355, 3jm contraction = 0.0004564355
  cube: term x=1: -0.0008366600
  cube: term x=2: -0.0003652087
  cube: term x=3: 0.0016998807
  cube: 6j sum = 0.0004980119, 3jm contraction = 0.0004980119
Ladder, rung l4 = 0: j1=1 j2=3/2 j3=2 j4=3/2 k1=3/2 k2=1 k3=3/2 k4=1 l1=3/2 l2=3/2 l3=1/2 l4=0
  9j arguments by rows: 1 3/2 3/2 3/2 3/2 1 1/2 2 3/2
  9j = 0.0260874597, phase = 1, root = 3.4641016151
  reduced = 0.0075308010, 3jm contraction = 0.0075308010
ladder, j1 = 0: j1=0 j2=3/2 j3=2 j4=1 k1=3/2 k2=1 k3=3/2 k4=1/2 l1=3/2 l2=3/2 l3=2 l4=1/2
  6j factors A = 0.0500000000, B = -0.1581138830
  reduced = -0.0027950850, 3jm contraction = -0.0027950850
cube, j1 = 0: j1=0 j2=3/2 j3=2 j4=1 k1=3/2 k2=1 k3=3/2 k4=1/2 l1=3/2 l2=3/2 l3=2 l4=1
  6j factors A = 0.0500000000, B = -0.1581138830
  reduced = -0.0022821773, 3jm contraction = -0.0022821773
all tests passed
```
